\section*{Miller relation and its exponent}

\subsection*{1. Premises and conventions}

The depletion layer of a reverse-biased junction occupies $0<x<W$. The p-side edge is at $x=0$ and the n-side edge at $x=W$. In the collector junction of an npn transistor the base is the p side and the collector the n side. The field points towards $-x$, and $F(x)\ge 0$ is its magnitude. Electrons drift towards $+x$ and holes towards $-x$. Both carry electric current towards $-x$, with magnitudes $J_n(x)$ and $J_p(x)$ per unit area.

\begin{enumerate}
\item The problem is one-dimensional and steady. Impact ionisation is the one process in the layer that creates or removes carriers.
\item An electron creates $\alpha$ pairs per unit path, a hole $\beta$ pairs per unit path. Both coefficients depend on the field at the same point.
\item The electron coefficient is $\alpha=AF^m$ with constants $A>0$ and $m>1$. Sections 2 to 6 take $\beta=\alpha$; Section 7 takes $\beta=k\alpha$ with a constant $k>0$, $k\neq1$.
\item The space charge is that of the ionised dopants. The charge of the moving carriers is left out, and the permittivity $\varepsilon$ is constant.
\item $V$ is the whole potential drop across the layer, the sum of the reverse bias $V_R$ and a constant built-in potential $V_{bi}$:
\begin{equation}
V=V_R+V_{bi}=\int_0^W F\,dx .
\label{eq:V}
\end{equation}
\end{enumerate}

The multiplication factor $M$ is the total current density divided by the current density that enters the layer through its edges.

\subsection*{2. Multiplication for equal coefficients}

In a slice $dx$ the electrons create pairs at a rate proportional to $\alpha J_n\,dx$ and the holes at a rate proportional to $\beta J_p\,dx$. Each new electron joins the flow towards larger $x$, each new hole the flow towards smaller $x$. Hence
\begin{equation}
\frac{dJ_n}{dx}=\alpha J_n+\beta J_p,\qquad
\frac{dJ_p}{dx}=-\alpha J_n-\beta J_p .
\label{eq:cont}
\end{equation}
The sum of the two equations vanishes, so $J=J_n+J_p$ does not depend on $x$. With $\beta=\alpha$ the first equation becomes
\begin{equation}
\frac{dJ_n}{dx}=\alpha\,(J_n+J_p)=\alpha J .
\end{equation}
Integration over the layer gives
\begin{equation}
J_n(W)-J_n(0)=J\,S,\qquad S=\int_0^W\alpha\,dx .
\label{eq:S}
\end{equation}
The entering currents are $J_n(0)$, electrons from the p side, and $J_p(W)$, holes from the n side. Inserting $J_n(W)=J-J_p(W)$ yields
\begin{equation}
J\,(1-S)=J_n(0)+J_p(W).
\end{equation}
Division by $J$ gives, for $S<1$,
\begin{equation}
1-\frac1M=S .
\label{eq:MS}
\end{equation}
$M$ is the same for electron injection, hole injection and any mixture of them. It diverges as $S\to1$, which defines breakdown.

\subsection*{3. How the ionisation integral scales with voltage}

Set $t=x/W$ and write the field as its mean value times a shape:
\begin{equation}
F=\frac{V}{W}\,h(t),\qquad \int_0^1h\,dt=1 .
\end{equation}
The second relation follows from \eqref{eq:V}. With $\alpha=AF^m$ the integral in \eqref{eq:S} becomes
\begin{equation}
S=A\,C_m\,V^mW^{1-m},\qquad C_m=\int_0^1h^m\,dt .
\label{eq:scale}
\end{equation}
Suppose that $h$ does not change with voltage and that $W=bV^r$ with constants $b$ and $r$. Then
\begin{equation}
S=A\,C_m\,b^{1-m}\,V^{n},\qquad n=m-r(m-1).
\label{eq:n}
\end{equation}
The doping profile enters the exponent through $r$ alone. A layer that widens with voltage has $r>0$, and since $m>1$ this lowers $n$ below $m$.

\subsection*{4. Three doping profiles}

The field vector points towards $-x$, so Gauss's law for its magnitude reads $dF/dx=-\rho/\varepsilon$, with $\rho$ the charge density.

\paragraph{Abrupt junction.} The acceptor density is $N_A$ for $0<x<x_p$ and the donor density is $N_D$ for $x_p<x<W$. The field vanishes at both edges, so
\begin{equation}
F=\frac{qN_A}{\varepsilon}\,x\quad(x<x_p),\qquad
F=\frac{qN_D}{\varepsilon}\,(W-x)\quad(x>x_p).
\end{equation}
Both expressions equal the peak field $F_m$ at $x_p$. Solving them for $x_p$ and $W-x_p$ and adding gives
\begin{equation}
W=\frac{\varepsilon F_m}{q}\left(\frac1{N_A}+\frac1{N_D}\right)=\frac{\varepsilon F_m}{qN},\qquad
N=\frac{N_AN_D}{N_A+N_D}.
\label{eq:Wabr}
\end{equation}
The area of the triangle is $V=F_mW/2$. Elimination of $F_m$ gives
\begin{equation}
W=\left(\frac{2\varepsilon V}{qN}\right)^{1/2},\qquad r=\frac12 .
\end{equation}
The peak sits at $t_p=x_p/W=N_D/(N_A+N_D)$, which does not depend on $V$. The shape is $h=2t/t_p$ below $t_p$ and $h=2(1-t)/(1-t_p)$ above it, so
\begin{equation}
C_m=2^m\,\frac{t_p+(1-t_p)}{m+1}=\frac{2^m}{m+1}.
\end{equation}
From \eqref{eq:n}, $n=m-(m-1)/2=(m+1)/2$.

\paragraph{Linearly graded junction.} With $\xi=x-W/2$ the net donor density is $G\xi$, where $G>0$ is the constant gradient. The charge density is $\rho=qG\xi$. Integration with $F=0$ at $\xi=\pm W/2$ gives
\begin{equation}
F=\frac{qG}{2\varepsilon}\left(\frac{W^2}{4}-\xi^2\right)
=F_m\left(1-\frac{4\xi^2}{W^2}\right),\qquad F_m=\frac{qGW^2}{8\varepsilon}.
\end{equation}
The potential drop is the area under this parabola:
\begin{equation}
V=\frac23F_mW=\frac{qGW^3}{12\,\varepsilon},\qquad
W=\left(\frac{12\,\varepsilon V}{qG}\right)^{1/3},\qquad r=\frac13 .
\end{equation}
The shape $h=\frac32\,[1-(2t-1)^2]$ is independent of $V$. With $y=2t-1$ and the symmetry of the integrand,
\begin{equation}
C_m=\left(\frac32\right)^m\int_0^1(1-y^2)^m\,dy
=\left(\frac32\right)^m\frac{\sqrt\pi\,\Gamma(m+1)}{2\,\Gamma(m+3/2)} .
\end{equation}
From \eqref{eq:n}, $n=m-(m-1)/3=(2m+1)/3$.

\paragraph{p-i-n junction.} The intrinsic layer has fixed width $W$ and no space charge. The potential drop in the doped end layers is taken as zero. Then $F=V/W$, $h=1$, $C_m=1$ and $r=0$, so $n=m$.

\paragraph{Order of the exponents.} The differences are
\begin{equation}
\frac{2m+1}{3}-\frac{m+1}{2}=\frac{m-1}{6},\qquad
m-\frac{2m+1}{3}=\frac{m-1}{3}.
\end{equation}
Both are positive for $m>1$. The exponent therefore rises from the abrupt to the graded to the p-i-n junction.

\subsection*{5. Miller relation}

In all three cases $S$ is a positive constant times $V^n$ with $n>0$. It grows steadily with $V$ and reaches 1 at one voltage, $V_B$. Dividing $S(V)$ by $S(V_B)=1$ removes the constant: $S=(V/V_B)^n$. Equation \eqref{eq:MS} then becomes
\begin{equation}
1-\frac1M=\left(\frac{V}{V_B}\right)^{n},\qquad
n=\begin{cases}(m+1)/2&\text{abrupt}\\(2m+1)/3&\text{linearly graded}\\m&\text{p-i-n}\end{cases}
\label{eq:miller}
\end{equation}
for $0<V<V_B$. No expansion in voltage has been made, so under the premises the relation holds over this whole range.

Both $V$ and $V_B$ contain the built-in potential. If $V_{RB}=V_B-V_{bi}$ is the reverse bias at breakdown, the ratio in \eqref{eq:miller} is
\begin{equation}
\frac{V}{V_B}=\frac{V_R+V_{bi}}{V_{RB}+V_{bi}},
\end{equation}
which for $V_{bi}>0$ exceeds $V_R/V_{RB}$ as long as $V_R<V_{RB}$.

For the abrupt junction $V_B$ follows in closed form. Write $A=\alpha_0/F_0^m$, so that $\alpha=\alpha_0$ at the reference field $F_0$. Putting $V=F_mW/2$ and $C_m=2^m/(m+1)$ into \eqref{eq:scale}, then using \eqref{eq:Wabr}, gives
\begin{equation}
S=\frac{\alpha_0W}{m+1}\left(\frac{F_m}{F_0}\right)^m
=\frac{\varepsilon\,\alpha_0F_0}{(m+1)\,qN}\left(\frac{F_m}{F_0}\right)^{m+1}.
\end{equation}
Setting $S=1$ yields the peak field $F_B$ at breakdown and the breakdown voltage:
\begin{equation}
F_B=F_0\left[\frac{(m+1)\,qN}{\varepsilon\,\alpha_0F_0}\right]^{1/(m+1)},\qquad
V_B=\frac{\varepsilon F_B^2}{2qN}.
\label{eq:VB}
\end{equation}

\subsection*{6. Behaviour near breakdown}

Let $\delta=1-V/V_B$. The binomial expansion gives
\begin{equation}
\frac1M=1-(1-\delta)^n=n\delta\left[1-\frac{n-1}{2}\,\delta+O(\delta^2)\right].
\end{equation}
The reciprocal is
\begin{equation}
M=\frac{V_B}{n\,(V_B-V)}+\frac{n-1}{2n}+O(\delta).
\label{eq:near}
\end{equation}
The first term diverges as $V\to V_B$ while the second stays constant, so the first is the leading form of $M$.

\subsection*{7. Unequal coefficients}

Now $\beta=k\alpha$ with $k\neq1$. Use $s(x)=\int_0^x\alpha\,dx'$ as coordinate; it runs from 0 to $S$. Equation \eqref{eq:cont} becomes
\begin{equation}
\frac{dJ_n}{ds}=J_n+k(J-J_n)=(1-k)J_n+kJ ,
\end{equation}
with the general solution
\begin{equation}
J_n+\frac{kJ}{1-k}=c\,e^{(1-k)s},
\end{equation}
where $c$ is a constant.

\paragraph{Electron injection.} No holes enter, so $J_n(S)=J$, and $J_n(0)=J/M_e$. Taking the ratio of the solution at the two ends removes $c$:
\begin{equation}
\frac1{M_e}=\frac{e^{-(1-k)S}-k}{1-k},\qquad
1-\frac1{M_e}=\frac{1-e^{-(1-k)S}}{1-k}.
\label{eq:Me}
\end{equation}

\paragraph{Hole injection.} No electrons enter, so $J_n(0)=0$, and $J_n(S)=J-J/M_h$. The same step gives
\begin{equation}
1-\frac1{M_h}=\frac{k\,\bigl(e^{(1-k)S}-1\bigr)}{1-k}.
\label{eq:Mh}
\end{equation}

Both factors diverge at the same value of the integral,
\begin{equation}
S_B=\frac{\ln(1/k)}{1-k}.
\end{equation}
The field profile is unchanged, so $S=(V/V_1)^n$, where $V_1$ is the voltage at which $S=1$ and $n$ is the exponent in \eqref{eq:miller}. Breakdown occurs at $V_k=V_1S_B^{1/n}$ for either type of injection.

Define the local exponent $\nu=d\ln(1-1/M)/d\ln V$. With $u=(1-k)S$ and $du/d\ln V=nu$, differentiation of \eqref{eq:Me} and \eqref{eq:Mh} gives
\begin{equation}
\nu_e=\frac{n\,u}{e^u-1},\qquad
\nu_h=\frac{n\,u}{1-e^{-u}},\qquad
\nu_h-\nu_e=n\,u .
\label{eq:nu}
\end{equation}
For $V>0$ and $k\neq1$ one has $u\neq0$, so the two exponents differ. For $k<1$, $u>0$ and the inequality $e^{u}>1+u$, applied to $u$ and to $-u$, gives $\nu_e<n<\nu_h$. For $k>1$ the order is reversed. Both exponents tend to $n$ as $V\to0$.

The function $u/(e^u-1)$ has the derivative $e^u(1-u-e^{-u})/(e^u-1)^2$, which is negative for $u\neq0$. Thus $\nu_e$ changes with voltage, and so does $\nu_h$, which is the same function at $-u$ times $n$. No single power of $V$ describes either factor over an interval of voltage. At breakdown $u=\ln(1/k)$ and
\begin{equation}
\nu_e^B=\frac{n\,k\ln(1/k)}{1-k},\qquad \nu_h^B=\frac{n\ln(1/k)}{1-k}.
\label{eq:nuB}
\end{equation}
There $1-1/M=1$, so its slope against $\ln V$ is $\nu^B$. To leading order,
\begin{equation}
M=\frac{V_k}{\nu^B\,(V_k-V)},
\end{equation}
with $\nu^B=\nu^B_e$ or $\nu^B_h$ according to the injected carrier.

\subsection*{8. Transistor with open base}

Return to $\beta=\alpha$. Let a voltage-independent fraction $\tau<1$ of the emitter current $I_E$ reach the collector junction as electrons, and let a leakage current $I_0$ enter the layer as well. Both are multiplied by $M$. With the base open, $I_E=I_C$, and
\begin{equation}
I_C=M(\tau I_C+I_0)\quad\Rightarrow\quad I_C=\frac{MI_0}{1-\tau M}.
\end{equation}
The current diverges when $M=1/\tau$. By \eqref{eq:miller} this happens at the junction voltage
\begin{equation}
V_O=V_B\,(1-\tau)^{1/n},
\label{eq:VO}
\end{equation}
which lies below $V_B$.

\subsection*{9. Numerical illustration: silicon collector junction}

Consider an abrupt collector junction in silicon. The static dielectric constant is 11.7 (300 K, compiled value, Ioffe Institute). All other parameters of the junction are assumed:
\begin{itemize}
\item base doping $N_A=100000\ \mathrm{\mu m^{-3}}$ and collector doping $N_D=10000\ \mathrm{\mu m^{-3}}$;
\item $m=7$, with $\alpha_0=0.4\ \mathrm{\mu m^{-1}}$ at $F_0=30\ \mathrm{V/\mu m}$;
\item built-in potential $V_{bi}=0.8$ V.
\end{itemize}

\paragraph{Breakdown.} The exponent is $n=(m+1)/2=4.0$. Equation \eqref{eq:VB} gives $F_B=39.7\ \mathrm{V/\mu m}$ and $V_B=56.0$ V. The layer is then $2.82\ \mathrm{\mu m}$ wide, and the reverse bias at breakdown is $V_B-V_{bi}=55.2$ V.

\paragraph{Multiplication.} At a reverse bias of 40 V the junction voltage is $V=40.8$ V, and \eqref{eq:miller} gives $M=1.39$. At 54 V it gives $M=12.03$. The leading term of \eqref{eq:near} gives 11.65 at this second bias. The difference is 0.382, close to the constant term $(n-1)/(2n)=0.375$.

\paragraph{Open base.} For an assumed $\tau=0.99$, equation \eqref{eq:VO} gives $V_O=17.7$ V, less than half of $V_B$.

\paragraph{Unequal coefficients.} Keep $\alpha$ and assume $k=0.5$. Breakdown moves up to $V_k=60.8$ V. The exponents at breakdown are $\nu_e^B=2.77$ and $\nu_h^B=5.55$. At the reverse bias of 54 V, \eqref{eq:Me} and \eqref{eq:Mh} give $M_e=3.78$ and $M_h=2.39$. The electrons that the base delivers to this model junction are multiplied more strongly than holes entering from the collector would be.